**Blue shift of a polar GaN quantum well under an opposing field**

The lowest electron-hole energy E(F) in a uniform applied field F has slope −e⟨z_h − z_e⟩, where z_e and z_h are the electron and hole positions along the growth axis. A field opposing the built-in well field therefore first raises the transition energy. The program asserts the slope, the concavity and the signs of the shift for an interacting pair in a closed box, and compares the weak-field hard-wall law with direct diagonalization. For a 3 nm well in a diode, it compares Airy-function resonances with an absorbing finite-difference grid, and the bias slope with the dipole from grid wave functions. With rough GaN/AlGaN parameters and the whole bias dropped across the undoped region, 5 V of reverse bias gives a 60 meV blue shift, or 55 meV with a variational estimate of exciton binding. The shift without exciton binding peaks at 87 meV near 10.4 V, slightly before the well field vanishes. With the polarisation removed, the same diode shifts red: −29 meV at 3 V, against +40 meV for the polar well.

## Numerical check

```python
"""Field shift of the lowest transition of a polar GaN quantum well.

Result under test: the lowest electron-hole energy E(F) is concave in a
uniform applied field F and has slope -e<z_h - z_e>.  A field that opposes
the built-in well field therefore first gives a BLUE shift; a mirror-symmetric
well gives a red shift for either sign of field.

Symbols: z growth axis (n side to p side), f_well and f_bar fields in well and
barriers (V/nm), f_pol polarisation field step, bias = reverse bias (V),
energies in eV, lengths in nm, masses in free-electron masses.
Electron potential energy is +f*z.  The hole is treated in the mirrored
coordinate u = -z, where its potential energy is also +f*u.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import airy, struve, y1

H2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18           # hbar^2/m0, eV nm^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9        # e^2 (Gaussian), eV nm
HC = sc.h * sc.c / sc.e * 1e9                       # eV nm

# Rough parameters: GaN well, AlGaN barriers with about 30% Al.  F_POL is low
# for this Al content: common polarisation constants give about 0.25 V/nm.
GAP, OFF_E, OFF_H = 3.42, 0.45, 0.20
M_E, M_H, EPS = 0.20, 1.00, 10.0
WIDTH, F_POL, D_INT, V_BI = 3.0, 0.15, 100.0, 3.5
DRIVE = 5.0


def fields(bias, width=WIDTH, f_pol=F_POL):
    f_bar = (V_BI + bias + f_pol * width) / D_INT
    return f_bar - f_pol, f_bar


def potential(z, offset, f_well, f_bar, width=WIDTH):
    inner = np.clip(z, -width / 2, width / 2)
    x = np.abs(z) - width / 2
    step = np.where(np.abs(x) < 1e-9, 0.5, (x > 0).astype(float))
    return f_well * inner + f_bar * (z - inner) + offset * step


def closed_level(mass, offset, f_well, f_bar, width=WIDTH):
    """Ground level with hard walls 1 nm outside the well (starting value)."""
    edge = width / 2 + 1.0
    z = np.linspace(-edge, edge, 251)[1:-1]
    h = z[1] - z[0]
    t = H2M / (2 * mass * h * h)
    u = potential(z, offset, f_well, f_bar, width)
    return eigh_tridiagonal(u + 2 * t, -t * np.ones(len(z) - 1),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


def resonance(mass, offset, f_well, f_bar, width=WIDTH):
    """Complex level E - i*Gamma/2: Airy functions, outgoing wave at left."""
    half = width / 2
    s_well = f_well if abs(f_well) > 1e-4 else 1e-4

    def pair(z, slope, u0, energy):
        k = np.cbrt(2 * mass * slope / H2M)
        ai, aip, bi, bip = airy(complex(k * (z + (u0 - energy) / slope)))
        return ai, k * aip, bi, k * bip

    def mismatch(energy):
        jump = (f_bar - s_well) * half
        ai, aip, bi, bip = pair(-half, f_bar, offset + jump, energy)
        left, dleft = bi + 1j * ai, bip + 1j * aip
        ai, aip, bi, bip = pair(-half, s_well, 0.0, energy)
        wron = ai * bip - aip * bi
        a = (left * bip - dleft * bi) / wron
        b = (ai * dleft - aip * left) / wron
        ai, aip, bi, bip = pair(half, s_well, 0.0, energy)
        psi, dpsi = a * ai + b * bi, a * aip + b * bip
        right, dright, _, _ = pair(half, f_bar, offset - jump, energy)
        return psi * dright - dpsi * right

    guess = closed_level(mass, offset, f_well, f_bar, width)
    energy, h = complex(guess), 1e-6
    for _ in range(60):
        slope = (mismatch(energy + h) - mismatch(energy - h)) / (2 * h)
        step = mismatch(energy) / slope
        energy -= step
        if abs(step) < 1e-10:
            break
    assert abs(step) < 1e-10 and abs(energy - guess) < 0.04
    return energy


def transition(bias, width=WIDTH, f_pol=F_POL, m_h=M_H):
    """Complex transition energy without exciton binding."""
    fw, fb = fields(bias, width, f_pol)
    return (GAP + resonance(M_E, OFF_E, fw, fb, width)
            + resonance(m_h, OFF_H, fw, fb, width))


Z = np.linspace(-16, 16, 1601)
DZ = Z[1] - Z[0]
WINDOW = np.abs(Z) < 6.0


def grid_state(mass, offset, bias):
    """Independent road: finite differences with an absorbing potential."""
    fw, fb = fields(bias)
    t = H2M / (2 * mass * DZ**2)
    u = potential(Z, offset, fw, fb)
    diag = u + 2 * t - 0.02j * np.clip(-Z - 6, 0, None)**2
    shift = closed_level(mass, offset, fw, fb)
    band = np.full((3, len(Z)), -t, dtype=complex)
    band[1] = diag - shift
    psi = np.exp(-Z**2).astype(complex)
    for _ in range(80):
        psi = solve_banded((1, 1), band, psi)
        psi /= np.sqrt(np.sum(np.abs(psi)**2))
    hpsi = diag * psi
    hpsi[1:] -= t * psi[:-1]
    hpsi[:-1] -= t * psi[1:]
    energy = np.sum(psi * hpsi) / np.sum(psi * psi)
    psi = np.where(WINDOW, psi, 0)
    psi /= np.sqrt(np.sum(np.abs(psi)**2))
    return energy, psi, u


# --- Correlated pair in a closed box: concavity, slope, sign of the shift ---
zb = np.linspace(-3.6, 3.6, 47)[1:-1]
hb = zb[1] - zb[0]
one = identity(len(zb))
lap = diags([-np.ones(len(zb) - 1), 2 * np.ones(len(zb)),
             -np.ones(len(zb) - 1)], [-1, 0, 1]) / hb**2
ze, zh = np.repeat(zb, len(zb)), np.tile(zb, len(zb))


def pair_ground(f_applied, f_built):
    pot = (potential(ze, OFF_E, f_built, 0.0)
           + potential(-zh, OFF_H, f_built, 0.0)
           - E2 / EPS / np.sqrt((ze - zh)**2 + 2.0**2)
           - f_applied * (zh - ze))
    ham = (kron(lap * H2M / (2 * M_E), one)
           + kron(one, lap * H2M / (2 * M_H)) + diags(pot)).tocsc()
    val, vec = eigsh(ham, k=1, sigma=-3.0, which='LM', v0=np.ones(len(ze)))
    return val[0], np.sum(vec[:, 0]**2 * (zh - ze))


scan = np.linspace(-0.06, 0.22, 15)
curve = np.array([pair_ground(f, -0.11)[0] for f in scan])
assert np.all(np.diff(curve, 2) < 0)
e0, dip0 = pair_ground(0.0, -0.11)
df = 1e-3
num_slope = (pair_ground(df, -0.11)[0] - pair_ground(-df, -0.11)[0]) / (2 * df)
assert abs(num_slope + dip0) < 1e-3 * abs(dip0)
assert dip0 < 0                                   # along the built-in field
assert np.all(curve <= e0 - scan * dip0 + 1e-9)
pair_opp = pair_ground(0.02, -0.11)[0] - e0
pair_aid = pair_ground(-0.02, -0.11)[0] - e0
assert pair_opp > 0 > pair_aid
sym0 = pair_ground(0.0, 0.0)[0]
sym_p = pair_ground(0.02, 0.0)[0] - sym0
sym_m = pair_ground(-0.02, 0.0)[0] - sym0
assert sym_p < 0 and sym_m < 0 and abs(sym_p - sym_m) < 1e-8

# --- Hard-wall well: quadratic law against sine-basis diagonalization ---
C_STARK = (15 - np.pi**2) / (24 * np.pi**4)
x, w = np.polynomial.legendre.leggauss(200)
x, w = x * WIDTH / 2, w * WIDTH / 2
n = np.arange(1, 31)
basis = np.sqrt(2 / WIDTH) * np.sin(np.outer(n, np.pi * (x / WIDTH + 0.5)))
zmat = (basis * (w * x)) @ basis.T


def hard_wall(f):
    return sum(np.linalg.eigvalsh(
        np.diag(H2M * (n * np.pi / WIDTH)**2 / (2 * m)) + f * zmat)[0]
        for m in (M_E, M_H))


stiff = C_STARK * (M_E + M_H) * WIDTH**4 / H2M     # eV/(V/nm)^2
f0 = 0.003
for a in (0.001, 0.003, 0.006, 0.008):
    direct = hard_wall(-f0 + a) - hard_wall(-f0)
    assert abs(direct - stiff * (2 * f0 * a - a * a)) < 5e-3 * stiff * f0**2

# --- Resonances: Airy matching against the absorbing grid ---
for mass, off in ((M_E, OFF_E), (M_H, OFF_H)):
    exact = resonance(mass, off, *fields(10.0))
    grid = grid_state(mass, off, 10.0)[0]
    assert exact.imag < 0
    assert abs(exact.real - grid.real) < 2e-4
    assert abs(exact.imag / grid.imag - 1) < 0.05

# --- Device: states, dipole, overlap ---


def device_state(bias):
    ee, pe, ue = grid_state(M_E, OFF_E, bias)
    _, ph, _ = grid_state(M_H, OFF_H, bias)
    ph = ph[::-1]                                  # back to the real axis z
    de, dh = np.abs(pe)**2, np.abs(ph)**2
    dipole = np.sum(Z * dh) - np.sum(Z * de)
    overlap = abs(np.sum(pe * ph))**2
    return dipole, overlap, de, dh, ee.real - np.sum(ue * de)


start, driven = device_state(0.0), device_state(DRIVE)
slope = (transition(0.05).real - transition(-0.05).real) / 0.1   # eV per V
assert abs(slope * D_INT + start[0]) < 0.01 * abs(start[0])
base = transition(0.0).real
on = transition(DRIVE)
blue = on.real - base
assert 0 < blue < slope * DRIVE
assert transition(-2.0).real < base
assert driven[1] > start[1]
best = minimize_scalar(lambda v: -transition(v).real, bounds=(3.0, 12.5),
                       method='bounded', options={'xatol': 1e-3})
v_top, top = best.x, transition(best.x)
fw_top, fb_top = fields(v_top)
assert DRIVE < v_top < 12 and transition(12.0).real < top.real
twin = transition(3.0, f_pol=0.0).real - transition(0.0, f_pol=0.0).real
polar3 = transition(3.0).real - base
assert twin < 0 < polar3


# Barrier tilt is what moves the maximum away from zero well field
def well_slope(f_bar):
    return sum(closed_level(m, o, 0.002, f_bar)
               - closed_level(m, o, -0.002, f_bar)
               for m, o in ((M_E, OFF_E), (M_H, OFF_H))) / 0.004


assert abs(well_slope(0.0)) < 1e-7 and well_slope(0.12) < -1e-4 and fw_top < 0

# --- Exciton binding: variational in-plane orbital exp(-rho/lam) ---
MU = M_E * M_H / (M_E + M_H)


def radial_mean(a):
    a = np.maximum(a, 1e-6)
    return a * (np.pi / 2 * (struve(1, a) - y1(a)) - 1)


for a in (0.3, 2.0):
    ref = quad(lambda t: t * np.exp(-t) / np.hypot(t, a), 0, 50, limit=200)[0]
    assert abs(radial_mean(a) - ref) < 1e-7


def binding(dist, weight):
    def energy(lam):
        mean = np.sum(weight * radial_mean(2 * dist / lam)) * 2 / lam
        return H2M / (2 * MU * lam**2) - E2 / EPS * mean
    return -minimize_scalar(energy, bounds=(0.5, 15), method='bounded').fun


rydberg = MU * (E2 / EPS)**2 / (2 * H2M)
assert abs(binding(np.zeros(1), np.ones(1)) / (4 * rydberg) - 1) < 1e-3


def device_binding(state):
    pick = np.where(WINDOW)[0][::5]
    de, dh = state[2][pick], state[3][pick]
    weight = np.outer(de, dh)
    return binding(np.abs(Z[pick][:, None] - Z[pick][None, :]),
                   weight / weight.sum())


bind0, bind1 = device_binding(start), device_binding(driven)
net = blue - (bind1 - bind0)
assert net > 0

# --- Sizes of neglected effects ---
fw0, fb0 = fields(0.0)
fw1, fb1 = fields(DRIVE)
n_screen = EPS * abs(fw0) / (4 * np.pi * E2) * 1e14
doping = 1e16
f_doping = 4 * np.pi * E2 * doping * 1e-21 * D_INT / EPS
layer = 0.26
step_shift = transition(0.0, width=WIDTH + layer).real - base
heavy = (transition(DRIVE, m_h=1.5) - transition(0.0, m_h=1.5)).real
zener = 4 / 3 * np.sqrt(2 * MU / H2M) * GAP**1.5 / fb_top
d33, deform, gap_slope, f_break = 3e-12, 8.0, 0.4e-3, 3.0
strain_shift = d33 * (fb1 - fb0) * 1e9 * deform

print(f"Gap {GAP} eV; offsets e {OFF_E}, h {OFF_H} eV (rough)")
print(f"Masses e {M_E}, h {M_H} m0; permittivity {EPS} (rough)")
print(f"Well {WIDTH} nm; intrinsic region {D_INT} nm")
print(f"Junction voltage {V_BI} V; polar step {F_POL*10:.2f} MV/cm")
print(f"Pair test, opposing 0.2 MV/cm: {pair_opp*1e3:+.2f} meV")
print(f"Pair test, aiding 0.2 MV/cm: {pair_aid*1e3:+.2f} meV")
print(f"Pair test, no polarisation, +0.2 MV/cm: {sym_p*1e3:+.3f} meV")
print(f"Pair test, no polarisation, -0.2 MV/cm: {sym_m*1e3:+.3f} meV")
print(f"Hard-wall Stark coefficient C = {C_STARK:.6f}")
print("Reverse bias V | well, barrier field MV/cm | E eV | shift meV")
for v in (-2, 0, 2, 4, 5, 6, 8, 10, 12):
    fw, fb = fields(v)
    en = transition(v).real
    print(f"{v:3d} | {fw*10:+.3f}, {fb*10:.3f} | {en:.4f} | "
          f"{(en-base)*1e3:+.2f}")
print(f"Start: z_h - z_e = {start[0]:.3f} nm")
print(f"At {DRIVE} V: z_h - z_e = {driven[0]:.3f} nm")
print(f"Initial slope {slope*1e3:.2f} meV/V")
print(f"Tangent bound at {DRIVE} V: {slope*DRIVE*1e3:.2f} meV")
print(f"Blue shift at {DRIVE} V: {blue*1e3:.2f} meV")
print(f"Overlap squared: start {start[1]:.3f}, driven {driven[1]:.3f}")
print(f"Wavelength, no exciton: {HC/base:.2f} to {HC/on.real:.2f} nm")
print(f"Maximum at {v_top:.2f} V, shift {(top.real-base)*1e3:.2f} meV")
print(f"Fields there: well {fw_top*10:+.3f}, barrier {fb_top*10:.3f} MV/cm")
print(f"Hard-wall quadratic estimate: {stiff*fw0**2*1e3:.1f} meV")
print(f"Shift at 3 V: polar {polar3*1e3:+.2f}, nonpolar {twin*1e3:+.2f} meV")
print(f"Exciton binding: start {bind0*1e3:.1f}, driven {bind1*1e3:.1f} meV")
print(f"Blue shift with exciton binding: {net*1e3:.1f} meV")
print(f"Exciton wavelength: {HC/(base-bind0):.2f} to "
      f"{HC/(on.real-bind1):.2f} nm")
print(f"Tunnelling width, e + h, at {DRIVE} V: {-2e3*on.imag:.1e} meV")
print(f"Tunnelling width, e + h, at maximum: {-2e3*top.imag:.1e} meV")
print(f"Barrier field / rough breakdown {f_break} MV/cm: "
      f"{fb1*10/f_break:.2f} driven, {fb_top*10/f_break:.2f} at maximum")
print(f"Interband tunnelling exponent at maximum: {zener:.0f}")
print(f"Ideal sheet density at each face to cancel start field: {n_screen:.1e} cm^-2")
print(f"Field spread, {doping:.0e} cm^-3 doping: {f_doping*10:.3f} MV/cm")
print(f"Well wider by {layer} nm: {step_shift*1e3:+.1f} meV at start")
print(f"Blue shift at {DRIVE} V if hole mass is 1.5: {heavy*1e3:.1f} meV")
print(f"Nonparabolicity scale T_e^2/gap: {start[4]**2/GAP*1e3:.1f} meV")
print(f"Piezo strain shift scale (3 pm/V, 8 eV): {strain_shift*1e3:.1f} meV")
print(f"Warming that cancels net shift (0.4 meV/K): {net/gap_slope:.0f} K")
print("PASS")
```

Output:

```
Gap 3.42 eV; offsets e 0.45, h 0.2 eV (rough)
Masses e 0.2, h 1.0 m0; permittivity 10.0 (rough)
Well 3.0 nm; intrinsic region 100.0 nm
Junction voltage 3.5 V; polar step 1.50 MV/cm
Pair test, opposing 0.2 MV/cm: +25.79 meV
Pair test, aiding 0.2 MV/cm: -29.76 meV
Pair test, no polarisation, +0.2 MV/cm: -3.462 meV
Pair test, no polarisation, -0.2 MV/cm: -3.462 meV
Hard-wall Stark coefficient C = 0.002195
Reverse bias V | well, barrier field MV/cm | E eV | shift meV
 -2 | -1.305, 0.195 | 3.4242 | -31.37
  0 | -1.105, 0.395 | 3.4556 | +0.00
  2 | -0.905, 0.595 | 3.4829 | +27.38
  4 | -0.705, 0.795 | 3.5061 | +50.53
  5 | -0.605, 0.895 | 3.5159 | +60.35
  6 | -0.505, 0.995 | 3.5244 | +68.88
  8 | -0.305, 1.195 | 3.5371 | +81.50
 10 | -0.105, 1.395 | 3.5426 | +87.08
 12 | +0.095, 1.595 | 3.5400 | +84.40
Start: z_h - z_e = -1.470 nm
At 5.0 V: z_h - z_e = -0.919 nm
Initial slope 14.70 meV/V
Tangent bound at 5.0 V: 73.48 meV
Blue shift at 5.0 V: 60.35 meV
Overlap squared: start 0.326, driven 0.656
Wavelength, no exciton: 358.80 to 352.64 nm
Maximum at 10.38 V, shift 87.23 meV
Fields there: well -0.067, barrier 1.433 MV/cm
Hard-wall quadratic estimate: 34.2 meV
Shift at 3 V: polar +39.51, nonpolar -28.55 meV
Exciton binding: start 31.4, driven 37.0 meV
Blue shift with exciton binding: 54.8 meV
Exciton wavelength: 362.09 to 356.39 nm
Tunnelling width, e + h, at 5.0 V: 1.1e-03 meV
Tunnelling width, e + h, at maximum: 6.9e-01 meV
Barrier field / rough breakdown 3.0 MV/cm: 0.30 driven, 0.48 at maximum
Interband tunnelling exponent at maximum: 123
Ideal sheet density at each face to cancel start field: 6.1e+12 cm^-2
Field spread, 1e+16 cm^-3 doping: 0.018 MV/cm
Well wider by 0.26 nm: -30.3 meV at start
Blue shift at 5.0 V if hole mass is 1.5: 62.8 meV
Nonparabolicity scale T_e^2/gap: 1.6 meV
Piezo strain shift scale (3 pm/V, 8 eV): 1.2 meV
Warming that cancels net shift (0.4 meV/K): 137 K
PASS
```
